**Margin comments on the lattice-matching line and the gap of a quaternary alloy**

**1. On "A(x)B(1−x)C(y)D(1−y)"**

The crystal is zinc blende, with one cation sublattice and one anion sublattice. A fraction x of the cation sites carries A and the rest carries B. A fraction y of the anion sites carries C and the rest carries D. Both x and y lie between 0 and 1, so the compositions fill a square.

The corners of the square are the four binaries: AC at (1, 1), AD at (1, 0), BC at (0, 1) and BD at (0, 0). Its sides are the four ternaries. On y = 1 the alloy is A(x)B(1−x)C, called ABC below, and on y = 0 it is ABD. On x = 1 it is AC(y)D(1−y), called ACD, and on x = 0 it is BCD.

For ZnMgSSe the assignment is A = Mg, B = Zn, C = S, D = Se. A different assignment renames x and y, so it has to be fixed before any formula is used.

**2. On "Vegard's law is bilinear"**

Vegard's law for a ternary says that the cubic lattice constant is linear in composition. For the quaternary the premise has two parts. First, a is linear in y on the two sides x = 0 and x = 1. Second, at every fixed y, a is linear in x.

The first part gives the lattice constants on the two sides:

a_B(y) = y a_BC + (1−y) a_BD
a_A(y) = y a_AC + (1−y) a_AD   (1)

The second part joins them by a straight line in x:

a(x, y) = x a_A(y) + (1−x) a_B(y)

Inserting (1) gives

a(x, y) = xy a_AC + x(1−y) a_AD + (1−x)y a_BC + (1−x)(1−y) a_BD   (2)

The product xy makes this bilinear: linear in each variable while the other is held, but not in general linear in both together.

**3. On why "average the binaries" does not yet define a**

Suppose the alloy is written as a mixture of the four binaries, with t the share of AC. The share of A must be x, the share of C must be y, and all shares must add to 1. These three conditions leave t free:

share of AC = t
share of AD = x − t
share of BC = y − t
share of BD = 1 − x − y + t

The average of the binary lattice constants with these shares is

a = a_BD + x(a_AD − a_BD) + y(a_BC − a_BD) + tκ,   κ = a_AC − a_AD − a_BC + a_BD   (3)

Unless κ = 0, the average depends on t. At x = y = 1/2, for instance, the same composition results from equal parts of AD and BC (t = 0) or from equal parts of AC and BD (t = 1/2), and the two averages differ by κ/2.

Equation (2) is the choice t = xy. This choice has a meaning in terms of bonds. In zinc blende each atom has four nearest neighbours, all on the other sublattice. Hence a fraction x of the bonds has A at its cation end, and a fraction y has C at its anion end. The four bond fractions therefore obey the same three conditions, with t the fraction of A–C bonds. If the occupations of the two ends of a bond are statistically independent, then t = xy. Averaging the binary lattice constants over the bonds then gives (2) a second time.

**4. On "matching to a substrate"**

Let the substrate be cubic with lattice constant a_s, and let the film grow with its cube axes parallel to those of the substrate. Matching means a(x, y) = a_s, with all lattice constants taken at the same temperature. The film then continues the substrate's cells without strain.

Collect the terms in x:

a(x, y) = a_B(y) + x D(y)

D(y) = a_A(y) − a_B(y) = y(a_AC − a_BC) + (1−y)(a_AD − a_BD)   (4)

Setting this equal to a_s and dividing by D(y) gives the matching line:

x = [a_s − y a_BC − (1−y) a_BD] / [y(a_AC − a_BC) + (1−y)(a_AD − a_BD)]   (5)

The division requires D(y) ≠ 0. If D vanishes at some y, the lattice constant at that y does not depend on x. Then either every x matches or none does, according to whether a_B(y) equals a_s.

**5. On which part of the line is an alloy**

Equation (5) also returns values of x below 0 or above 1, which are no compositions. To sort them out, write (5) and its complement as

x = [a_s − a_B(y)] / [a_A(y) − a_B(y)]
1 − x = [a_A(y) − a_s] / [a_A(y) − a_B(y)]

Both are non-negative exactly when a_s lies between a_A(y) and a_B(y), ends included.

Now take the ordering a_AC > a_BC, a_AD > a_BD, a_BC < a_BD and a_AC < a_AD. The first two inequalities make D(y) positive for all y from 0 to 1, since D is a weighted average of two positive numbers. The last two make a_B(y) and a_A(y) fall as y rises. The condition x ≥ 0 then reads a_B(y) ≤ a_s, that is y ≥ y₀. The condition x ≤ 1 reads a_A(y) ≥ a_s, that is y ≤ y₁. The limits follow from (1):

y₀ = (a_BD − a_s)/(a_BD − a_BC)
y₁ = (a_AD − a_s)/(a_AD − a_AC)   (6)

If both limits lie in the interval from 0 to 1 and y₀ < y₁, the matched alloys run from the ternary BCD at y₀ to the ternary ACD at y₁.

**6. On the word "line"**

The numerator of (5) is a_s − a_BD + y(a_BD − a_BC), with derivative a_BD − a_BC. The denominator is a_AD − a_BD + yκ, with derivative κ. In the quotient rule the terms proportional to y cancel, which leaves

dx/dy = Δ/D(y)²,   Δ = (a_BD − a_BC)(a_AD − a_BD) − κ(a_s − a_BD)   (7)

Here Δ does not depend on y. A second differentiation gives

d²x/dy² = −2κΔ/D(y)³   (8)

The matching line is therefore straight if κΔ = 0 and curved otherwise. For κ < 0, Δ > 0 and D > 0 the second derivative is positive, so the curve lies below the chord that joins its two end points.

**7. On the "ternary bowing law"**

Let E denote the energy gap between one chosen pair of band edges, the same pair at all compositions. The bowing parameter b is defined with a minus sign, so that a positive b lowers the gap below the straight line:

E_ABC(x) = x E_AC + (1−x) E_BC − x(1−x) b_ABC
E_ABD(x) = x E_AD + (1−x) E_BD − x(1−x) b_ABD
E_ACD(y) = y E_AC + (1−y) E_AD − y(1−y) b_ACD
E_BCD(y) = y E_BC + (1−y) E_BD − y(1−y) b_BCD   (9)

These four functions are the premises of the gap interpolation. The interior of the square is still open.

**8. On "weighting the four ternary edges"**

First interpolate between opposite sides of the square:

S₁(x, y) = y E_ABC(x) + (1−y) E_ABD(x)
S₂(x, y) = x E_ACD(y) + (1−x) E_BCD(y)   (10)

Then combine the two results with the weights u = x(1−x) and v = y(1−y), and divide by the sum of the weights:

E(x, y) = (u S₁ + v S₂)/(u + v)   (11)

The division is part of the definition. On the side y = 1 one has v = 0 and S₁ = E_ABC(x). With the division, u cancels for 0 < x < 1 and E = E_ABC(x). Without it the result would be u E_ABC(x), and since u is at most 1/4, a positive gap would come out at no more than a quarter of its value.

The other sides follow in the same way. On y = 0, v = 0 and S₁ = E_ABD(x). On x = 1, u = 0 and S₂ = E_ACD(y). On x = 0, u = 0 and S₂ = E_BCD(y). So (11) reproduces each ternary law on the whole open side.

**9. On the corners**

At a corner u = v = 0, and (11) reads 0/0. The value has to be supplied by a limit, and the limit must not depend on the path.

Away from the corners u + v is positive, so u/(u + v) and v/(u + v) are non-negative and add to 1. Hence E(x, y) lies between S₁(x, y) and S₂(x, y). Both S₁ and S₂ are polynomials, and at (0, 0) both equal E_BD. On any path into that corner, E is squeezed between two quantities that tend to E_BD, so it tends to E_BD as well. The same argument gives E_AD, E_BC and E_AC at the other corners. With these values added, (11) is continuous on the closed square and agrees with the ternary laws on the closed sides.

**10. On what the weighting does to the bowing**

Insert (9) into (10). The terms without b are the same in S₁ and S₂, namely the bilinear average of the binary gaps:

L(x, y) = xy E_AC + x(1−y) E_AD + (1−x)y E_BC + (1−x)(1−y) E_BD   (12)

The terms with b leave

S₁ = L − u β(y),   β(y) = y b_ABC + (1−y) b_ABD
S₂ = L − v γ(x),   γ(x) = x b_ACD + (1−x) b_BCD   (13)

In (11) the common part L has total weight 1, so

E(x, y) = L(x, y) − [u² β(y) + v² γ(x)]/(u + v)   (14)

If all four bowing parameters vanish, the gap is the bilinear function L, of the same form as (2).

**11. On "reduces to each ternary law" as a test**

Agreement on the sides does not determine the interior. Consider the function in which the bowings of both sublattices are added in full:

E⁺(x, y) = L(x, y) − u β(y) − v γ(x)   (15)

On y = 1, v = 0 and β = b_ABC, so E⁺ = E_ABC(x). The other three sides work likewise. Thus (15) passes the same test as (14). To find the difference, bring the bowing terms to the common denominator u + v:

(uβ + vγ)(u + v) − u²β − v²γ = uv(β + γ)

E − E⁺ = uv(β + γ)/(u + v)   (16)

This vanishes on the sides, where u or v is zero. At the centre of the square u = v = 1/4, and the total bowing is (β + γ)/8 in (14) but (β + γ)/4 in (15). The weighted form keeps half of the summed bowing there. The choice of (11) is therefore a premise about the interior, additional to the four ternary laws.

**12. On the gap along the matching line**

The gap of a matched alloy follows by inserting x from (5) into (14), which leaves y as the single free composition. At y₀ the alloy is the ternary BCD and the gap is E_BCD(y₀). At y₁ it is the ternary ACD and the gap is E_ACD(y₁).

**13. Numerical illustration: a model of ZnMgSSe on GaAs**

All lattice constants, alloy gaps and bowing parameters here are assumed, round parameters of a zinc blende model at 300 K.

Assumed lattice constants:
MgS 5.62 Å, MgSe 5.91 Å, ZnS 5.41 Å, ZnSe 5.67 Å, GaAs substrate 5.65 Å.

Assumed binary gaps:
MgS 4.5 eV, MgSe 4.0 eV, ZnS 3.7 eV, ZnSe 2.7 eV.

Assumed bowing parameters:
MgZnS 0.6 eV, MgZnSe 0.4 eV, MgSSe 0.3 eV, ZnSSe 0.5 eV.

*Range.* The lattice constants have the ordering used in comment 5. Equation (6) gives y₀ = 0.0769 and y₁ = 0.897. The matched alloys of the model run from ZnSSe with the first sulfur fraction to MgSSe with the second.

*Composition.* For a sulfur fraction y = 0.2, the numerator of (5) is 0.0320 Å and the denominator is 0.234 Å. The matching magnesium fraction is x = 0.137.

*Curvature.* Here κ = −0.0300 Å and Δ = 0.0618 Å², so the curve lies below its chord. The chord would give x = 0.150 at the same y. An alloy of that composition would have a relative mismatch (a − a_s)/a_s of 0.0555 %.

*Sensitivity.* By (2), at fixed x the lattice constant changes with y at the rate

∂a/∂y = x(a_AC − a_AD) + (1−x)(a_BC − a_BD)

which is −0.264 Å here. If y exceeds its intended value by 0.01 while x is kept, the relative mismatch is −0.0467 %.

*Gap.* The weights are u = 0.118 and v = 0.160. The averaged bowing parameters are β = 0.440 eV and γ = 0.473 eV. The bilinear part is L = 3.064 eV, the bowing term in (14) is 0.0656 eV, and the gap is

E = 3.00 eV

The fully added form (15) gives 2.94 eV, lower by the 0.0620 eV of (16). At the two ends of the matching line the model gaps are 2.74 eV and 4.42 eV.

*Step to the substrate.* The compiled gap of GaAs at 300 K is 1.42 eV (listed by Wing, 2021). The gap of the model alloy exceeds it by 1.58 eV. This is the sum of the two band offsets, with the conduction offset counted positive when the film's edge is higher and the valence offset counted positive when the film's edge is lower.